# The regular representation and the sum of squared dimensions

A finite group can permute its own elements. This permutation gives a representation that contains every irreducible representation, and counting its dimension in two ways fixes the sum of their squared dimensions. At each **Predict** prompt, cover the lines below it and write down your answer before reading on.

## 1. Premises and conventions

Let $G$ be a finite group with $h$ elements and identity $e$. A representation assigns to each $R\in G$ an invertible, finite-dimensional complex matrix $D(R)$ with

$$D(R)D(R')=D(RR').$$

The product $RR'$ means "first $R'$, then $R$". The character is $\chi(R)=\operatorname{tr}D(R)$. The label $\alpha$ runs over the inequivalent irreducible representations (irreps), with dimensions $d_\alpha$ and characters $\chi_\alpha$.

Two theorems for finite groups and complex representations are used:

1. **Complete reducibility (Maschke).** Every representation is equivalent to a direct sum of irreps.
2. **Character orthogonality.**
$$\frac1h\sum_{R\in G}\chi_\alpha(R)^*\chi_\beta(R)=\delta_{\alpha\beta}.$$

One more fact follows from the definition. Since $D(e)D(e)=D(e)$ and $D(e)$ is invertible, $D(e)$ is the unit matrix. Its trace gives

$$\chi_\alpha(e)=d_\alpha .$$

## 2. Let the group act on itself

Take an $h$-dimensional space with one orthonormal basis vector $|g\rangle$ for each $g\in G$. Define the regular representation by left multiplication:

$$D^{\rm reg}(R)\,|g\rangle=|Rg\rangle .$$

**Predict.** Which property of the group product makes this a representation?

Associativity does. Acting twice gives

$$D^{\rm reg}(R)D^{\rm reg}(R')|g\rangle=|R(R'g)\rangle=|(RR')g\rangle=D^{\rm reg}(RR')|g\rangle .$$

Each matrix is invertible, because $D^{\rm reg}(R^{-1})$ undoes $D^{\rm reg}(R)$. Its elements are

$$D^{\rm reg}(R)_{g'g}=\delta_{g',Rg},$$

so it is a permutation matrix.

## 3. Find the character without writing a matrix

**Predict.** A diagonal element of a permutation matrix is 1 if the basis vector stays in place and 0 if it moves. How many basis vectors does $R$ leave in place?

The trace counts the solutions $g$ of $Rg=g$:

$$\chi^{\rm reg}(R)=\sum_{g\in G}\delta_{g,Rg}.$$

Multiply $Rg=g$ from the right by $g^{-1}$. The result is $R=e$, whatever $g$ was. For $R\ne e$ there is therefore no solution, and for $R=e$ all $h$ elements are solutions:

$$\boxed{\chi^{\rm reg}(R)=h\,\delta_{R,e}}$$

## 4. Count each irrep

By complete reducibility, the regular representation is a direct sum in which irrep $\alpha$ appears $n_\alpha$ times. A trace does not change under a change of basis, and the trace of a direct sum is the sum of the traces. Hence

$$\chi^{\rm reg}(R)=\sum_\alpha n_\alpha\chi_\alpha(R).$$

The space has finite dimension, so finitely many $n_\alpha$ differ from zero. Multiply by $\chi_\beta(R)^*/h$, sum over $R$ and use orthogonality:

$$\frac1h\sum_R\chi_\beta(R)^*\chi^{\rm reg}(R)=\sum_\alpha n_\alpha\delta_{\beta\alpha}=n_\beta .$$

**Predict.** Insert the character from Section 3. Which term of the sum over $R$ survives?

The term $R=e$ survives:

$$n_\beta=\frac1h\,\chi_\beta(e)^*\,h=d_\beta^*=d_\beta .$$

$$\boxed{n_\alpha=d_\alpha}$$

Each irrep occurs as many times as its dimension. Since $d_\alpha\ge1$, every irrep of $G$ occurs at least once. The number of inequivalent irreps is therefore finite and at most $h$.

## 5. Put the multiplicities back

Substituting $n_\alpha=d_\alpha$ into the character of the direct sum gives

$$\boxed{\sum_\alpha d_\alpha\chi_\alpha(R)=h\,\delta_{R,e}}$$

**Predict.** What does this relation say at $R=e$?

There $\chi_\alpha(e)=d_\alpha$, so

$$\boxed{\sum_\alpha d_\alpha^2=h}$$

The same equation follows from a dimension count: $d_\alpha$ copies of an irrep of dimension $d_\alpha$ occupy $d_\alpha^2$ dimensions, and the whole space has $h$.

## 6. Use the result to build the $D_3$ table

The group $D_3$ has six elements. Let $C$ be a threefold rotation and $U$ a twofold rotation about a perpendicular axis. Then

$$C^3=e,\qquad U^2=e,\qquad UC=C^2U,$$

and the elements are $e,\,C,\,C^2,\,U,\,CU,\,C^2U$.

**Predict.** Which sets of positive integers have squares that add up to 6?

A dimension of 3 or more is too large, and two dimensions of 2 would already give 8. What remains is either six irreps of dimension 1, or dimensions 1, 1 and 2.

The first choice fails. If every irrep had dimension 1, all matrices $D^{\rm reg}(R)$ would be diagonal in one common basis and would commute. But

$$D^{\rm reg}(U)D^{\rm reg}(C)|e\rangle=|C^2U\rangle,\qquad D^{\rm reg}(C)D^{\rm reg}(U)|e\rangle=|CU\rangle,$$

and these are different basis vectors. The dimensions are 1, 1 and 2.

Two one-dimensional representations can be written down at once. In $A_1$ every element is represented by 1. In $A_2$ the rotation $C$ is represented by 1 and $U$ by $-1$, which satisfies all three relations above. The two-dimensional irrep is called $E$.

**Predict.** Find the characters of $E$ without constructing its matrices.

Apply the relation of Section 5 to $C$ and to $U$:

$$1+1+2\chi_E(C)=0\quad\Rightarrow\quad\chi_E(C)=-1,$$

$$1-1+2\chi_E(U)=0\quad\Rightarrow\quad\chi_E(U)=0 .$$

The same steps apply to $C^2$, and to $CU$ and $C^2U$. This completes the table:

| Irrep | $e$ | $C,\,C^2$ | $U,\,CU,\,C^2U$ |
|---|---:|---:|---:|
| $A_1$ | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | $-1$ |
| $E$ | 2 | $-1$ | 0 |
| Regular | 6 | 0 | 0 |

The last row is $A_1+A_2+2E$, as $n_\alpha=d_\alpha$ requires.

## 7. Six oxygen sites as six group elements

Now take the oxygen sites of alpha-quartz in the enantiomorph with space group $P3_1 21$. Fractional coordinates refer to hexagonal axes: $\mathbf a_1$ and $\mathbf a_2$ have length $a$ and enclose 120°, and $\mathbf c$ is perpendicular to both. Start from a site $\mathbf r_e=(x,y,z)$ and use the operations

$$C:(x,y,z)\mapsto(-y,\,x-y,\,z+\tfrac13),\qquad U:(x,y,z)\mapsto(y,\,x,\,-z).$$

Each site is labelled by the operation that produces it:

| $g$ | $\mathbf r_g$ |
|---|---|
| $e$ | $(x,\;y,\;z)$ |
| $C$ | $(-y,\;x-y,\;z+\frac13)$ |
| $C^2$ | $(y-x,\;-x,\;z+\frac23)$ |
| $U$ | $(y,\;x,\;-z)$ |
| $CU$ | $(-x,\;y-x,\;\frac13-z)$ |
| $C^2U$ | $(x-y,\;-y,\;\frac23-z)$ |

Here $C$ is a screw operation, and $C^3$ is the lattice translation $\mathbf c$. Likewise, $UC$ and $C^2U$ differ by a lattice translation. Modulo lattice translations, the operations therefore obey the relations of $D_3$.

For the model, the assumed coordinates are $x=0.41$, $y=0.27$ and $z=0.21$. They satisfy $0<y<x<\frac12$.

**Predict.** Can an operation other than $e$ return $\mathbf r_e$ to itself, up to a lattice translation?

Check the five cases:

- $C$ and $C^2$ shift $z$ by $\frac13$ and $\frac23$, which are not integers.
- $U$ would require $x-y$ to be an integer.
- $CU$ would require $2x$ to be an integer.
- $C^2U$ would require $2y$ to be an integer.

The inequalities exclude the last three cases. If two sites $\mathbf r_g$ and $\mathbf r_k$ coincided modulo the lattice, then $k^{-1}g$ would fix $\mathbf r_e$, so $g=k$. The six sites are distinct, and $R$ carries site $g$ to site $Rg$.

Place a normalized Gaussian $\varphi(r)=(\pi w^2)^{-3/4}e^{-r^2/(2w^2)}$ on each site and repeat it over all lattice vectors $\mathbf t$:

$$\Phi_g(\mathbf r)=\sum_{\mathbf t}\varphi(|\mathbf r-\mathbf r_g-\mathbf t|).$$

An operation acts on functions by $(Rf)(\mathbf r)=f(R^{-1}\mathbf r)$. Lattice translations leave $\Phi_g$ unchanged. Each $R$ preserves distances, and its rotation part maps the set of lattice vectors onto itself, so $R\Phi_g=\Phi_{Rg}$. This is the rule of Section 2. If the six functions are linearly independent, their span carries the regular representation.

## 8. Turn the decomposition into a spectrum

The overlap matrix, integrated over one primitive cell, tests linear independence and displays the irreps:

$$S_{gk}=\int_{\rm cell}\Phi_g\Phi_k\,d^3r .$$

One of the two lattice sums extends the integral from the cell to all space. Two Gaussians a distance $d$ apart then overlap by $e^{-d^2/(4w^2)}$, so

$$S_{gk}=\sum_{\mathbf t}\exp\!\left(-\frac{|\mathbf r_k+\mathbf t-\mathbf r_g|^2}{4w^2}\right).$$

For a separation with fractional components $(\Delta_1,\Delta_2,\Delta_3)$ the squared distance is

$$d^2=a^2(\Delta_1^2+\Delta_2^2-\Delta_1\Delta_2)+c^2\Delta_3^2 .$$

Applying $R$ to both sites preserves all distances, hence $S_{Rg,Rk}=S_{gk}$. This has two consequences. First, $S$ commutes with every permutation matrix $D^{\rm reg}(R)$, so its eigenspaces are invariant under the group. Second, choosing $R=g^{-1}$ gives $S_{gk}=s(g^{-1}k)$ with $s(g)=S_{e,g}$. Since $S$ is symmetric, $s(g)=s(g^{-1})$. Five numbers remain:

$$p=s(e),\quad q=s(C)=s(C^2),\quad b_0=s(U),\quad b_1=s(CU),\quad b_2=s(C^2U).$$

**Predict.** The regular representation is $A_1+A_2+2E$. What is the largest number of different eigenvalues that $S$ can have?

Each eigenspace contains at least one irrep, and there are four irreps in the sum. The answer is four.

To find them, try a vector with components $\xi\zeta^n$ on $C^n$ and $\eta\zeta^n$ on $C^nU$, where $n=0,1,2$ and $\zeta^3=1$. Using $UC^{n}=C^{-n}U$, the needed elements are

$$s\big((C^m)^{-1}C^nU\big)=b_{n-m},\qquad s\big((C^mU)^{-1}C^n\big)=b_{m-n},$$

with indexes taken modulo 3. Among the three sites $C^n$, and also among the three sites $C^nU$, the element is $p$ on the diagonal and $q$ off it. The factor $\zeta^m$ cancels from the eigenvalue equation, which becomes

$$\begin{pmatrix}P_\zeta&B_\zeta\\B_\zeta^*&P_\zeta\end{pmatrix}\begin{pmatrix}\xi\\\eta\end{pmatrix}=\lambda\begin{pmatrix}\xi\\\eta\end{pmatrix},$$

$$P_\zeta=p+q(\zeta+\zeta^2),\qquad B_\zeta=b_0+b_1\zeta+b_2\zeta^2 .$$

Its eigenvalues are $\lambda=P_\zeta\pm|B_\zeta|$.

**Case $\zeta=1$.** All $b_i$ are positive, so the upper sign belongs to $\xi=\eta$. This vector is unchanged by every operation and is $A_1$. The lower sign belongs to $\xi=-\eta$. This vector is unchanged by $C$ and reversed by $U$, so it is $A_2$:

$$\lambda_{A_1}=p+2q+b_0+b_1+b_2,\qquad \lambda_{A_2}=p+2q-(b_0+b_1+b_2).$$

**Case $\zeta=e^{\pm2\pi i/3}$.** Now $\zeta+\zeta^2=-1$. Both choices of $\zeta$ give the same pair of eigenvalues:

$$\lambda_{E\pm}=p-q\pm\kappa,\qquad \kappa^2=b_0^2+b_1^2+b_2^2-b_0b_1-b_1b_2-b_2b_0 .$$

Each value occurs twice. Once $A_1$ and $A_2$ have been removed, the remaining four dimensions carry $2E$. For $\kappa>0$ they split into two invariant eigenspaces of dimension 2, and each of these is one copy of $E$.

## 9. Numerical illustration

The lattice constants at 298 K are $a=4.9137$ Å and $c=5.4047$ Å (compiled values, Sutter 2016). The Gaussian width is an assumed model parameter, $w=0.8$ Å. Together with the assumed site coordinates it makes the following overlaps properties of the model.

Write $\mathbf t=n_1\mathbf a_1+n_2\mathbf a_2+n_3\mathbf c$ and let each $n_i$ run from $-2$ to 2. Extending the limits to $-3$ and 3 leaves the printed figures unchanged. The sums are

| Overlap | Value |
|---|---:|
| $p$ | 1.0005 |
| $q$ | 0.0715 |
| $b_0$ | 0.0899 |
| $b_1$ | 0.1461 |
| $b_2$ | 0.0849 |

They give $\kappa=0.0588$.

**Predict.** Before reading the next table, assign a degeneracy to each of the four levels.

| Level | Eigenvalue of $S$ | Degeneracy |
|---|---:|---:|
| $A_2$ | 0.8227 | 1 |
| $E$, lower copy | 0.8701 | 2 |
| $E$, upper copy | 0.9878 | 2 |
| $A_1$ | 1.4644 | 1 |

All eigenvalues are positive, so the six functions are linearly independent and their span carries the regular representation. The two $E$ levels are distinct, which shows the two copies of $E$ separately. The degeneracies add up to

$$1+2+2+1=1^2+1^2+2^2=6,$$

the number of oxygen sites in the primitive cell and the order of $D_3$.